**Methfessel-Paxton entropy term versus k-point sampling error**

For first-order Methfessel-Paxton smearing of width σ, a converged k-sum and a smooth density of states D, the program tests F − E₀ = σ⁴D''/32 and −σS = σ⁴D''/8 to leading order. Here F = E − σS is the generalized free energy, S the generalized entropy, E₀ the energy without smearing, and D'' the curvature of D at the Fermi level. The model is a tight-binding chain whose E₀ is known in closed form. The program asserts the kernel moments, the leading laws for two chains at two fillings, the identity S = −dF/dσ at fixed electron number, and a Poisson-sum formula for the sampling error of F on 8- and 20-point meshes and of −σS on the 20-point meshes. With 8 points, σ = 0.01 Ha and the chemical potential μ = 0 used by the program, the entropy term is 0.017 µHa while F is wrong by −1666 µHa. The same mesh and electron number also allow μ = ±0.0299 Ha, where the entropy term is 145 µHa and the error −1521 µHa. With 20 points, shifting the mesh by half a spacing reverses the sign of the entropy term. On a dense mesh S vanishes at σ = 0.0796 Ha, although F − E₀ is 687 µHa there.

## Check in Python

```python
"""
Result under test: for first-order Methfessel-Paxton (MP) smearing of width sigma,
converged k sampling and a smooth density of states D near the Fermi level,
    F - E0 = sigma^4 D''/32   and   -sigma*S = sigma^4 D''/8,
while the error of a finite k mesh is a separate quantity that a small or
negative entropy term -sigma*S does not bound.
Symbols: F = E - sigma*S generalized free energy, E band energy, E0 its value
without smearing, S generalized entropy, all per cell with both spins.
Model: chain with band e(k) = -2 t cos k - 2 t3 cos 3k, energies in hartree.
Mesh: k_j = 2 pi (j + offset)/M, j = 0..M-1.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.special import erfc
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
T = 0.05
T3_CONCAVE = 0.005
SIGMA = 0.01
DENSE = 4000
HALF = np.pi / 2
MICRO = 1e6


def band(k, t3):
    return -2 * T * np.cos(k) - 2 * t3 * np.cos(3 * k)


def velocity(k, t3):
    return 2 * T * np.sin(k) + 6 * t3 * np.sin(3 * k)


def unsmeared_energy(t3, k_fermi):
    return (2 / np.pi) * (-2 * T * np.sin(k_fermi)
                          - (2 / 3) * t3 * np.sin(3 * k_fermi))


def occupation(x):
    return 0.5 * erfc(x) - x * np.exp(-x**2) / (2 * np.sqrt(np.pi))


def entropy_function(x):
    return (1 - 2 * x**2) * np.exp(-x**2) / (4 * np.sqrt(np.pi))


def smeared(t3, sigma, points=DENSE, offset=0.5, k_fermi=HALF):
    """Return F and -sigma*S at fixed electron number 2 k_fermi/pi."""
    k = 2 * np.pi * (np.arange(points) + offset) / points
    levels = band(k, t3)
    electrons = 2 * k_fermi / np.pi

    def excess(mu):
        return 2 * np.mean(occupation((levels - mu) / sigma)) - electrons

    if k_fermi == HALF:
        mu = 0.0  # a root by particle-hole symmetry; coarse meshes can have others
    else:
        e_fermi = band(k_fermi, t3)
        mu = brentq(excess, e_fermi - sigma, e_fermi + sigma, xtol=1e-15)
    assert abs(excess(mu)) < 1e-11
    x = (levels - mu) / sigma
    entropy_term = -2 * sigma * np.mean(entropy_function(x))
    grand = 2 * np.mean(occupation(x) * (levels - mu)) + entropy_term
    return grand + mu * electrons, entropy_term


# Kernel moments and entropy function, by symbolic integration.
X = sp.symbols("x", real=True)
kernel = (sp.Rational(3, 2) - X**2) * sp.exp(-X**2) / sp.sqrt(sp.pi)
s_sym = (1 - 2 * X**2) * sp.exp(-X**2) / (4 * sp.sqrt(sp.pi))
f_sym = sp.erfc(X) / 2 - X * sp.exp(-X**2) / (2 * sp.sqrt(sp.pi))


def moment(function, power):
    return sp.simplify(sp.integrate(sp.expand(X**power * function),
                                    (X, -sp.oo, sp.oo)))


kernel_moments = [moment(kernel, p) for p in (0, 2, 4, 6)]
entropy_moments = [moment(s_sym, p) for p in (0, 2)]
assert kernel_moments == [1, 0, sp.Rational(-3, 4), sp.Rational(-15, 4)]
assert entropy_moments == [0, sp.Rational(-1, 4)]
assert sp.simplify(sp.diff(s_sym, X) + X * kernel) == 0
assert sp.simplify(sp.diff(f_sym, X) + kernel) == 0

# Energy derivatives of D = 2/(pi v), using d/de = (1/v) d/dk.
K, T3S = sp.symbols("k t3", real=True)
v_sym = 2 * T * sp.sin(K) + 6 * T3S * sp.sin(3 * K)
derivatives = [2 / (sp.pi * v_sym)]
for _ in range(4):
    derivatives.append(sp.diff(derivatives[-1], K) / v_sym)
dos_second = sp.lambdify((K, T3S), derivatives[2], "numpy")
dos_fourth = sp.lambdify((K, T3S), derivatives[4], "numpy")


def dos_by_inversion(energy, t3):
    k = brentq(lambda q: band(q, t3) - energy, 1e-6, np.pi - 1e-6, xtol=1e-15)
    return 2 / (np.pi * velocity(k, t3))


# Leading laws on a converged mesh, both curvature signs and two fillings.
cases = [(0.0, HALF), (T3_CONCAVE, HALF),
         (0.0, 0.3 * np.pi), (T3_CONCAVE, 0.3 * np.pi)]
law_rows = []
for t3, kf in cases:
    curvature = float(dos_second(kf, t3))
    step, ef = 2e-4, band(kf, t3)
    difference = (dos_by_inversion(ef + step, t3) - 2 * dos_by_inversion(ef, t3)
                  + dos_by_inversion(ef - step, t3)) / step**2
    assert abs(difference / curvature - 1) < 2e-3
    deviations = []
    for width in (0.002, 0.001):
        F, term = smeared(t3, width, k_fermi=kf)
        shift = F - unsmeared_energy(t3, kf)
        scale = width**4 * curvature
        deviations.append([abs(32 * shift / scale - 1),
                           abs(8 * term / scale - 1),
                           abs(-32 * (shift - term) / (3 * scale) - 1)])
    # what remains at the smaller width is the next order, of relative size sigma^2
    assert max(deviations[1]) < 0.02
    assert all(b < a for a, b in zip(*deviations))
    law_rows.append((t3, kf / np.pi, curvature, 32 * shift / scale))
assert law_rows[0][2] > 0 > law_rows[1][2] and law_rows[3][2] > 0

# Residual of the estimate (3F + E)/4, expected -sigma^6 D''''/384.
F, term = smeared(0.0, 0.004)
residual = F - term / 4 - unsmeared_energy(0.0, HALF)
assert abs(residual / (-0.004**6 * dos_fourth(HALF, 0.0) / 384) - 1) < 0.1

# S = -dF/dsigma at fixed electron number, on coarse and dense meshes.
for t3, points, kf in [(0.0, 20, HALF), (T3_CONCAVE, DENSE, 0.3 * np.pi)]:
    h = 1e-5
    slope = (smeared(t3, SIGMA + h, points, k_fermi=kf)[0]
             - smeared(t3, SIGMA - h, points, k_fermi=kf)[0]) / (2 * h)
    term = smeared(t3, SIGMA, points, k_fermi=kf)[1]
    assert abs(SIGMA * slope / term - 1) < 1e-3


def poisson_errors(points, offset, sigma):
    """Predicted sampling errors of F and -sigma*S, half filling, t3 = 0."""
    v = velocity(HALF, 0.0)
    m = np.arange(1, 400)
    q = m * points * sigma / v
    weight = (4 * v / (np.pi * m**2 * points**2) * np.cos(m * points * HALF)
              * np.cos(2 * np.pi * m * offset))
    gauss = np.exp(-q**2 / 4)
    return (np.sum(weight * gauss * (1 + q**2 / 4)),
            np.sum(-weight * gauss * q**4 / 8))


# Finite meshes for the chain with t3 = 0.
E0 = unsmeared_energy(0.0, HALF)
mesh_rows = {}
for points, offset, width in [(8, 0.5, SIGMA), (8, 0.5, SIGMA / 2),
                              (20, 0.5, SIGMA), (20, 0.0, SIGMA),
                              (80, 0.5, SIGMA)]:
    F_dense, term_dense = smeared(0.0, width)
    F, term = smeared(0.0, width, points, offset)
    predicted_F, predicted_term = poisson_errors(points, offset, width)
    if points <= 20:
        # the prediction linearizes the band at the Fermi points: few-percent accuracy
        assert abs(predicted_F / (F - F_dense) - 1) < 0.05
    if points == 20:
        assert abs(predicted_term / (term - term_dense) - 1) < 0.05
    mesh_rows[(points, offset, width)] = (term, F - F_dense, predicted_F,
                                          F - E0, F - term / 4 - E0)

F_plus, term_plus = smeared(0.0, SIGMA)
coarse = mesh_rows[(8, 0.5, SIGMA)]
assert abs(coarse[0]) < 0.1 * abs(term_plus)
assert abs(coarse[1]) > 1000 * abs(F_plus - E0)
assert mesh_rows[(20, 0.5, SIGMA)][0] > 0 > mesh_rows[(20, 0.0, SIGMA)][0]
for offset in (0.5, 0.0):
    row = mesh_rows[(20, offset, SIGMA)]
    assert abs(row[4]) > abs(row[3])  # the extrapolation makes it worse
assert abs(mesh_rows[(80, 0.5, SIGMA)][1]) < 0.1 * abs(F_plus - E0)

# Zero of the entropy term on a converged mesh: F is stationary there but differs from E0.
sigma_zero = brentq(lambda w: smeared(0.0, w)[1] / w, 0.05, 0.1, xtol=1e-13)
F_zero = smeared(0.0, sigma_zero)[0]
assert F_zero > smeared(0.0, 0.98 * sigma_zero)[0]
assert F_zero > smeared(0.0, 1.02 * sigma_zero)[0]
assert F_zero - E0 > 1e-4

print("moments 0,2,4,6 of the MP kernel:", *kernel_moments)
print("moments 0,2 of the entropy function:", *entropy_moments)
print(f"hopping t = {T} Ha, smearing sigma = {SIGMA} Ha")
print(f"dense mesh: {DENSE} points")
print("leading law at sigma = 0.001 Ha, dense mesh:")
for t3, filling, curvature, ratio in law_rows:
    print(f" t3={t3:.3f} Ha kF/pi={filling:.1f} D''={curvature:.1f} Ha^-3"
          f" (F-E0)/(sigma^4 D''/32)={ratio:.5f}")
print(f"dense mesh, half filling, sigma = {SIGMA} Ha, in microhartree:")
for t3 in (0.0, T3_CONCAVE):
    F, term = smeared(t3, SIGMA)
    reference = unsmeared_energy(t3, HALF)
    law = SIGMA**4 * dos_second(HALF, t3) / 32
    print(f" t3={t3:.3f} Ha: E0 = {reference:.8f} Ha")
    print(f"  F-E0 = {MICRO*(F-reference):.4f}, law = {MICRO*law:.4f}")
    print(f"  -sigma*S = {MICRO*term:.4f}, law = {MICRO*4*law:.4f}")
    print(f"  E-E0 = {MICRO*(F-term-reference):.4f}")
    print(f"  (3F+E)/4-E0 = {MICRO*(F-term/4-reference):.4f}")
print("finite meshes, t3 = 0, half filling, in microhartree:")
for (points, offset, width), row in mesh_rows.items():
    print(f" M={points} offset={offset} sigma={width} Ha:"
          f" -sigma*S = {MICRO*row[0]:.3g}")
    print(f"  F_M-F_dense = {MICRO*row[1]:.4g}, Poisson = {MICRO*row[2]:.4g}")
    print(f"  F_M-E0 = {MICRO*row[3]:.4g},"
          f" (3F+E)/4-E0 = {MICRO*row[4]:.4g}")
print(f"M=8 sampling error at sigma={SIGMA} Ha:"
      f" {1000*HARTREE_EV*coarse[1]:.2f} meV")
print(f"zero of S, dense mesh, t3=0: sigma = {sigma_zero:.5f} Ha")
print(f" sigma/band width = {sigma_zero/(4*T):.4f}")
print(f" F-E0 there = {MICRO*(F_zero-E0):.2f} microhartree")
print(f" (F-E0)/band width there = {(F_zero-E0)/(4*T):.6f}")
print("finished without a failed check")
```

Running it gives:

```
moments 0,2,4,6 of the MP kernel: 1 0 -3/4 -15/4
moments 0,2 of the entropy function: 0 -1/4
hopping t = 0.05 Ha, smearing sigma = 0.01 Ha
dense mesh: 4000 points
leading law at sigma = 0.001 Ha, dense mesh:
 t3=0.000 Ha kF/pi=0.5 D''=636.6 Ha^-3 (F-E0)/(sigma^4 D''/32)=1.00015
 t3=0.005 Ha kF/pi=0.5 D''=-4507.5 Ha^-3 (F-E0)/(sigma^4 D''/32)=0.99871
 t3=0.000 Ha kF/pi=0.3 D''=3106.2 Ha^-3 (F-E0)/(sigma^4 D''/32)=1.00085
 t3=0.005 Ha kF/pi=0.3 D''=1812.8 Ha^-3 (F-E0)/(sigma^4 D''/32)=1.00006
dense mesh, half filling, sigma = 0.01 Ha, in microhartree:
 t3=0.000 Ha: E0 = -0.06366198 Ha
  F-E0 = 0.2020, law = 0.1989
  -sigma*S = 0.8143, law = 0.7958
  E-E0 = -0.6123
  (3F+E)/4-E0 = -0.0016
 t3=0.005 Ha: E0 = -0.06153991 Ha
  F-E0 = -1.2534, law = -1.4086
  -sigma*S = -4.7470, law = -5.6344
  E-E0 = 3.4936
  (3F+E)/4-E0 = -0.0667
finite meshes, t3 = 0, half filling, in microhartree:
 M=8 offset=0.5 sigma=0.01 Ha: -sigma*S = 0.0174
  F_M-F_dense = -1666, Poisson = -1636
  F_M-E0 = -1666, (3F+E)/4-E0 = -1666
 M=8 offset=0.5 sigma=0.005 Ha: -sigma*S = 2.97e-21
  F_M-F_dense = -1666, Poisson = -1636
  F_M-E0 = -1666, (3F+E)/4-E0 = -1666
 M=20 offset=0.5 sigma=0.01 Ha: -sigma*S = 190
  F_M-F_dense = -227.3, Poisson = -227
  F_M-E0 = -227.1, (3F+E)/4-E0 = -274.6
 M=20 offset=0.0 sigma=0.01 Ha: -sigma*S = -281
  F_M-F_dense = 242.2, Poisson = 241.5
  F_M-E0 = 242.4, (3F+E)/4-E0 = 312.7
 M=80 offset=0.5 sigma=0.01 Ha: -sigma*S = 0.816
  F_M-F_dense = -7.004e-05, Poisson = -3.806e-05
  F_M-E0 = 0.2019, (3F+E)/4-E0 = -0.002101
M=8 sampling error at sigma=0.01 Ha: -45.34 meV
zero of S, dense mesh, t3=0: sigma = 0.07956 Ha
 sigma/band width = 0.3978
 F-E0 there = 686.61 microhartree
 (F-E0)/band width there = 0.003433
finished without a failed check
```
